MAR noise in an Al/Cu/Al wire: two derivations

SETUP

I take a Cu wire of length L between two Al electrodes, biased at voltage V > 0 and zero temperature. R is its normal resistance and e > 0 the elementary charge. The left chemical potential lies eV above the right one, so electrons drift from left to right, and I count current positive in that direction of electron flow. Noise S is the one-sided spectral density at zero frequency: independent transfers of charge q give S = 2qI.

My model of the wire has these premises:
• Transport is diffusive, with many modes, and no inelastic scattering occurs inside the wire.
• At each interface a quasiparticle inside the gap Δ is Andreev reflected with probability 1; one outside the gap enters the electrode and does not come back.
• The Thouless energy ħD/L², with D the diffusion constant, is far below eV and Δ, so I drop proximity corrections and phase memory between successive traversals.

For comparison I keep a second model: a short point contact between two superconductors of the same gap Δ, with a single spin-degenerate channel of normal transmission τ.

With Int the integer part, I want to show three things.

(A) A process carrying n charges across the junction opens at eV = 2Δ/n.

(B) In the point contact its leading rate scales as τⁿ. For τ → 0 at fixed V, away from the thresholds,
S/2I = e[1 + Int(2Δ/eV)].

(C) In the wire I = V/R and
S = (2/3R)(eV + 2Δ).

ROUTE 1: SCATTERING ON AN ENERGY LADDER

The ladder

I use the block of spin-up electrons and spin-down holes. It describes both spins without double counting. Excitation energies u are measured from the chemical potential of the electrode at which the particle sits.

An electron that crosses from left to right gains eV in u. If it lands inside the gap it returns as a hole, and the hole gains another eV on its way from right to left. Each of these crossings moves one charge e in the same direction. So a particle climbs the ladder

u_k = u₀ + k eV, k = 0, 1, 2, …

and the charge moved is e times the net number of rungs climbed. A particle that turns back and leaves where it started has moved no net charge.

At zero temperature all states with u < −Δ are filled and all states with u > Δ are empty. A net transfer must start at u₀ ≤ −Δ and end at u_n ≥ Δ. This requires n eV ≥ 2Δ, which is (A). The charge of the completed transfer is ne.

For one mode and one start energy the transfer succeeds with some probability T. Attempts arrive at rate du₀/h, and each is a Bernoulli trial with outcome ne or 0. The logarithm of the generating function per attempt is ln[1 + T(e^{nx} − 1)], where x counts charge in units of e. Its first two derivatives at x = 0 are nT and n²T(1 − T). There are two kinds of start, an electron from the left and a hole from the right, with equal contributions. Hence

I = (2/h) ∫du₀ Σ ne T,
S = (4/h) ∫du₀ Σ (ne)² T(1 − T),

where Σ runs over modes.

The point contact

Let t be the dimensionless tunnel coupling between the end sites of the two electrodes, so that τ = 4t²/(1 + t²)², or τ ≈ 4t² for small t. The inverse Green function of an isolated end site is, in the electron–hole basis,

g⁻¹(u) = [u + Δσₓ]/√(Δ² − u²).

Its off-diagonal element α = Δ/√(Δ² − u²) turns electrons into holes. Tunnelling joins neighbouring rungs with element −t for electrons and +t for holes. Written in the order in which a climbing particle visits the sites, the full inverse Green function is a tridiagonal matrix.

For a tridiagonal matrix the corner element of the inverse is, up to sign, the product of all off-diagonal elements divided by the determinant. The path from u₀ to u_n contains n factors t and the n − 1 factors α₁ … α_{n−1}:

|G| = tⁿ α₁ … α_{n−1}/|det|.

As t → 0 the determinant factorises. Each interior rung gives det g⁻¹ = −1. Each end rung lies outside the gap, and after its partner component is eliminated it gives i/ν, with ν(u) = |u|/√(u² − Δ²) the BCS density of states relative to the normal one. So |det| → 1/[ν(u₀)ν(u_n)]. The transmission between the two continua is T_n = 4|G|²/[ν(u₀)ν(u_n)], and therefore

T_n = 4(τ/4)ⁿ ν(u₀) ν(u_n) ∏ Δ²/(Δ² − u_k²), k = 1 … n − 1,

to leading order in τ. For n = 1 this is τν(u₀)ν(u₁), the usual tunnelling probability.

Now let n be the smallest integer with n eV > 2Δ. Away from thresholds n = 1 + Int(2Δ/eV). Put u₀ = −Δ − s. Direct n-step transfers occupy 0 < s < n eV − 2Δ. In this range every interior rung keeps a distance of at least 2Δ − (n − 1)eV > 0 from the gap edges, so the product is bounded. The end factors ν have square-root singularities, which are integrable. The n-step current is thus proportional to τⁿ.

The other starts need at least n + 1 crossings. Their coefficient can diverge as 1/δ when a rung comes within δ of a gap edge. The t-dependent terms in the determinant cut this off at a power of τ, so the contribution is of order τⁿ⁺¹ ln(1/τ) at most. It vanishes relative to τⁿ. In the same limit 1 − T → 1 in the noise integral. What remains is S = 2neI, which is (B).

The wire

Here the interior rungs are joined by Andreev reflections of probability 1, while each crossing is a passage through the diffusive wire. Without phase memory between passages, n crossings act as one diffusive conductor of length nL and resistance nR. I use the Dorokhov distribution of its transmission values p, whose density is proportional to 1/[p√(1 − p)]. It gives

Σ T = h/(2e² nR),
Σ T(1 − T) = (1/3) Σ T.

The factor 1/3 is the integral of √(1 − p)/2 from 0 to 1.

Next I count ladders. Every ladder that leaves the lower continuum has one start in the window u₀ = −Δ − s with 0 < s < eV. It takes n steps if

(n − 1)eV < 2Δ + s < n eV.

This interval for s has width eV and is shifted by (n − 1)eV − 2Δ from the window. Their overlap is

w_n = eV − |(n − 1)eV − 2Δ| when positive, and zero otherwise.

So w_n becomes nonzero once eV exceeds 2Δ/n, in agreement with (A). For n > 2 it disappears again at eV = 2Δ/(n − 2).

Write 2Δ/eV = m + r with m integer and 0 ≤ r < 1. The nonzero weights are w_{m+1} = (1 − r)eV and w_{m+2} = r eV. Therefore

Σ w_n = eV,
Σ n w_n = (m + 1 + r)eV = eV + 2Δ.

Inserting the transmission sums, I get

I = (2/h) Σ w_n ne · h/(2e² nR) = V/R,
S = (4/h) Σ w_n (ne)² · h/(6e² nR) = (2/3R) Σ n w_n = (2/3R)(eV + 2Δ).

This is (C).

ROUTE 2: MANY-BODY RATES AND KINETIC EQUATION

The point contact from the golden rule

I start again, with no single-particle ladder. Both electrodes are in their BCS ground states, and the tunnel Hamiltonian H_T moves one electron each time it acts. A net transfer of n electrons therefore needs at least n factors H_T. Its leading amplitude is

A_n = ⟨f| H_T [(E_i − H₀)⁻¹ H_T]ⁿ⁻¹ |i⟩,

which is proportional to tⁿ. The golden-rule rate Γ_n is proportional to |A_n|², hence to τⁿ.

The energy balance fixes the threshold. Transfer of n electrons releases n eV, and this must appear as quasiparticle energy.
• For odd n each electrode has changed its electron parity. The least costly final state has one quasiparticle on each side and costs 2Δ.
• For even n a final state without quasiparticles would take up no energy, so it cannot absorb n eV > 0. The next possibility is a pair of quasiparticles, again at a cost of at least 2Δ.

Either way n eV ≥ 2Δ, which is (A).

At the smallest open n the leading amplitude has no vanishing denominator. After k < n forward transfers the intermediate energy relative to the initial one is either −k eV, if no quasiparticle is present, or at least 2Δ − k eV. The first is nonzero, and the second is positive because (n − 1)eV < 2Δ.

For small τ the completed transfers are rare and I treat them as independent. Then

I = Σ neΓ_n,
S = 2 Σ (ne)²Γ_n.

As τ → 0 the smallest open n dominates both sums, and S/2I = ne = e[1 + Int(2Δ/eV)]. This is (B).

The wire: diffusion in energy

For the wire I use the occupation f(ε, x) of electron states at total energy ε. With elastic scattering alone, ∂²f/∂x² = 0, so f is linear in x between the interfaces.

Let F(u) be the occupation of an excitation at an interface. Outside the gap the electrodes set F = 1 for u < −Δ and F = 0 for u > Δ. Inside the gap, Andreev reflection imposes two conditions: electron and hole occupations at u are equal, and the incoming quasiparticle flux equals the outgoing one. The electron branch joins u at the left interface to u + eV at the right one. The hole branch joins it to u − eV. Exchanging the interfaces leaves the equations and the boundary data unchanged, so one function F serves for both. Flux continuity becomes

F(u + eV) − 2F(u) + F(u − eV) = 0 for |u| < Δ.

This is a diffusion equation in energy with step eV. The current follows without solving it:

I = (1/eR) ∫du [F(u) − F(u + eV)] = (1/eR) · eV = V/R,

since F falls from 1 to 0 between the two ends of the energy axis.

The wire: Langevin noise

The low-frequency current fluctuation contains a diffusive part and a local random source J(x):

δI = −(L/eR) ∂/∂x ∫dε δf + J(x).

I average over the wire. The diffusive part then leaves the difference of ∫dε δf between the interfaces. Outside the gap δf = 0 there. Inside the gap f(u) + f(−u) = 1 at an interface, so δf is odd in u and integrates to zero. Thus δI is the average of J over the wire.

For elastic diffusive transport the Boltzmann–Langevin source is uncorrelated in space, with spectral density (4L/R) δ(x − x′) ∫dε f(1 − f). Hence

S = (4/RL) ∫dx ∫dε f(1 − f).

The normalisation can be read off at equilibrium: there ∫dε f(1 − f) = k_BT, and S = 4k_BT/R.

I group the energies into sequences spaced by eV. If a sequence has n − 1 points inside the gap, it has n segments between the filled and the empty continuum. The difference equation makes f fall linearly from 1 to 0 along these n segments, so

sum over segments of ∫(dx/L) f(1 − f) = n ∫₀¹ y(1 − y)dy = n/6.

There is one sequence for each energy in a window of width eV. The integral of n over that window has two parts. The 1 in n = 1 + (number of gap points) gives eV. The gap points, integrated over the window, cover the whole gap once and give 2Δ. Therefore

S = (4/R)(1/6)(eV + 2Δ) = (2/3R)(eV + 2Δ),

which is (C) again.

As a check on the picture I let eV/Δ → 0. The difference equation becomes F″ = 0, with solution F = (1 − u/Δ)/2 inside the gap. Then S → (4/R) ∫du F(1 − F) = 4Δ/3R, the zero-voltage limit of (C).

READING THE RESULT AT ONE BIAS

I set L = 4000 nm and V = 0.15 mV. The remaining parameters are assumed for the model: Δ = 0.2 meV, D = 200 cm²/s and R = 1 Ω. The Thouless energy is 8.23 × 10⁻⁴ meV, smaller than eV by a factor of 182.

Here 2Δ/eV = 2.67. In the wire a fraction 0.333 of the ladders has three steps and a fraction 0.667 has four. The current is 1.50 × 10⁻⁴ A, and the noise is S = 5.87 × 10⁻²³ A² s.

Writing (C) as S = (1/3) · 2qI defines an effective charge

q = e(1 + 2Δ/eV),

which is 3.67 e at this bias. The point contact at the same V and Δ has S/2I = 3e for τ → 0. The staircase of (B) is absent from the wire: when a new ladder length opens at eV = 2Δ/n, the changes in the weights w_n combine so that Σ n w_n stays linear in V.

WHAT EACH ROUTE ASSUMES

Both routes assume zero temperature, a fixed voltage and equilibrium electrodes with equal gaps. For the wire both use the premises listed in the setup, in particular the step from complete to absent Andreev reflection at the gap edge. For the point contact both take τ → 0 at fixed V away from 2Δ/n.

Route 1 further assumes:
• in the contact, a point-like coupling and an energy-independent normal density of states; this yields the prefactor of T_n as well as its power of τ;
• in the wire, statistically independent scattering on successive traversals, so that the Dorokhov distribution holds for the composite conductor of length nL.

Route 2 further assumes:
• in the contact, golden-rule rates from the BCS ground state and independent transfers; it yields the power τⁿ, but I did not evaluate its prefactor;
• in the wire, a local occupation function and the Boltzmann–Langevin source; it needs no distribution of transmission values.